# The diagonal Born–Oppenheimer correction from overlaps at displaced geometries: verification in Python

```python
# Diagonal Born-Oppenheimer correction from overlaps (Hartree atomic units).
# psi(x): normalised state, x: Cartesian nuclear coordinate, M: nuclear mass,
# g = <psi'|psi'> (gauge-invariant part), k = <psi''|psi''>, correction = sum g/(2M).
# D(h) = (1-|S|)/h^2, S = overlap of states a distance h apart. Claims tested:
#  one-sided D = g/2 + h g'/4; centred D = g/2 - c h^2, c = (2k-g'')/48;
#  mean of +h,-h: c3 = (k-2g'')/24; cusp term h^3/45 in H; wrong sign gives ~2/h^2;
#  state error delta gives delta/h, rounding eta gives eta/h^2, best h = (eta/c)^(1/4).
import numpy as np, mpmath as mp, sympy as sp
from scipy.linalg import expm
from scipy.integrate import quad, dblquad
from scipy.constants import physical_constants as pc
from pyscf import gto, scf, ao2mo
from pyscf.scf import hf
from pyscf.data import elements
hf.MUTE_CHKFILE = True
mp.mp.dps = 60
CM = pc['hartree-inverse meter relationship'][0] / 100
Mp = pc['proton-electron mass ratio'][0]
MLi = elements.COMMON_ISOTOPE_MASSES[3] / pc['electron mass in u'][0] - 3
assert 12700 < MLi < 12900
close = lambda a, b, r: abs(a - b) <= r * abs(b)

# ---- hydrogen atom
SH = lambda h: mp.exp(-h) * (1 + h + h * h / 3)
hq = 0.7
Sq = dblquad(lambda e, x: hq**3 / 4 * (x * x - e * e) * np.exp(-hq * x), 1, np.inf, -1, 1,
             epsabs=1e-12, epsrel=1e-12)[0]
assert close(Sq, float(SH(mp.mpf(hq))), 1e-9)
mom = lambda n, top=np.inf: quad(lambda p: 32 / np.pi * p**(2 + n) / (1 + p * p)**4, 0, top, limit=200)[0]
gH, kH = mom(2) / 3, mom(4) / 5
t = sp.symbols('t')
ser = sp.series(1 - sp.exp(-t) * (1 + t + t**2 / 3), t, 0, 6).removeO()
c2, c3_, c4, c5 = [ser.coeff(t, n) for n in (2, 3, 4, 5)]
assert close(float(c2), gH / 2, 1e-7) and c3_ == 0 and close(float(c4), -kH / 24, 1e-7)
assert close(mom(6, 2000.) / mom(6, 1000.), 2, 0.02)      # <p^6> diverges linearly
DH = lambda h: (1 - SH(h)) / h**2
h = mp.mpf('1e-3')
rem = ((4 * DH(h / 2) - DH(h)) / 3 - mp.mpf(1) / 6) / h**3
assert close(rem, -mp.mpf(1) / 270, 2e-3)
shift = 0.5 - 0.5 * Mp / (Mp + 1)
assert abs(1.5 * gH / Mp - shift) < 0.51 / Mp**2
print(f"M(p) = {Mp:.4f} m_e, M(7Li nucleus) = {MLi:.3f} m_e, 1 hartree = {CM:.3f} cm^-1")
print(f"H: g = {gH:.8f} bohr^-2, k = {kH:.8f} bohr^-4, S(0.7) = {Sq:.10f}")
print(f"H: series of 1-S, h^2,h^4,h^5 coefficients: {c2}, {c4}, {c5}")
print(f"H: Richardson remainder/h^3 at h=1e-3: {float(rem):.6e} bohr^-5")
print(f"H: DBOC = {1.5*gH/Mp:.6e} Eh = {1.5*gH/Mp*CM:.3f} cm^-1; reduced-mass shift {shift:.6e} Eh")

# ---- 4x4 model H(x) = H0 + x H1 + x^2 H2
H0 = np.array([[0, .1, 0, .2], [.1, 1, .1, 0], [0, .1, 1.5, .3], [.2, 0, .3, 2.5]])
H1 = np.array([[.2, .5, .3, 0], [.5, -.4, .2, .1], [.3, .2, 0, .4], [0, .1, .4, .1]])
H2 = np.array([[0, .2, -.3, .4], [.2, .1, 0, .2], [-.3, 0, .3, 0], [.4, .2, 0, -.2]])
m0, m1, m2 = [mp.matrix(a.tolist()) for a in (H0, H1, H2)]
dot = lambda a, b: (a.T * b)[0]
def model(x):
    E, Q = mp.eigsy(m0 + x * m1 + x * x * m2)
    o = sorted(range(4), key=lambda i: E[i])
    v = Q[:, o[0]] * mp.sign(Q[0, o[0]])
    w = (m1 + 2 * x * m2) * v
    return v, sum(dot(Q[:, n], w)**2 / (E[n] - E[o[0]])**2 for n in o[1:])
x0, d = mp.mpf(0.25), mp.mpf('1e-10')
(v0, g), (vp, gp), (vm, gm) = model(x0), model(x0 + d), model(x0 - d)
g1, g2 = (gp - gm) / (2 * d), (gp - 2 * g + gm) / d**2
dv, ddv = (vp - vm) / (2 * d), (vp - 2 * v0 + vm) / d**2
k = dot(ddv, ddv)
c, c3 = (2 * k - g2) / 48, (k - 2 * g2) / 24
assert close(dot(dv, dv), g, 1e-15)
h = mp.mpf('1e-5')
Sp, Sm = dot(v0, model(x0 + h)[0]), dot(v0, model(x0 - h)[0])
Sc = dot(model(x0 - h / 2)[0], model(x0 + h / 2)[0])
meas = [((1 - Sp) / h**2 - g / 2) / h, (g / 2 - (1 - Sc) / h**2) / h**2,
        (g / 2 - (1 - (Sp + Sm) / 2) / h**2) / h**2,
        (g / 2 - (1 - Sc**2) / (2 * h**2)) / h**2, (g / 2 + mp.log(Sc) / h**2) / h**2]
pred = [g1 / 4, c, c3, c + g * g / 8, c - g * g / 8]
print(f"model x0=0.25: g={float(g):.8f} g'={float(g1):.8f} g''={float(g2):.8f} k={float(k):.8f}")
for name, a, b, r in zip(["one-sided g'/4", "centred c", "three-point c3", "(1-S^2)/2 form", "-ln S form"],
                         meas, pred, [1e-3, 1e-6, 1e-6, 1e-6, 1e-6]):
    assert close(a, b, r)
    print(f"model {name}: measured {float(a):.8f}, formula {float(b):.8f}")
h, dl = mp.mpf('1e-3'), mp.mpf('1e-4')
ap, am = model(x0 + h / 2)[0], model(x0 - h / 2)[0]
def perp(seed, v):
    w = mp.matrix(seed); w = w - dot(w, v) * v
    return w / mp.sqrt(dot(w, w))
def dD(xp, xm):
    return (dot(ap, am) - dot(ap + dl * xp, am + dl * xm) / (1 + dl * dl)) / h**2
xp, xm = perp([0, 1, 1, 0], ap), perp([0, -1, 0, 2], am)
lin, qua = dl * dot(xp - xm, dv) / h, dl**2 * (1 - dot(xp, xm)) / h**2
smooth = dD(xp, perp([0, 1, 1, 0], am))
assert close(dD(xp, xm), lin + qua, 1e-4) and abs(smooth) < 5 * dl
print(f"state error delta=1e-4, h=1e-3: dD={float(dD(xp,xm)):.6e}, linear {float(lin):.6e}, quadratic {float(qua):.6e}")
print(f"same delta, smooth in x: dD={float(smooth):.3e}")
def noise(hbase):
    e1, e2 = [], []
    for j in range(40):
        xa, xb = 0.25 - hbase * (1 + j / 80) / 2, 0.25 + hbase * (1 + j / 80) / 2
        hh = xb - xa
        a, b = [np.linalg.eigh(H0 + x * H1 + x * x * H2)[1][:, 0] for x in (xa, xb)]
        b = b * np.sign(a @ b)
        ref = float(g / 2 - c * hh**2)
        e1.append((1 - a @ b) / hh**2 - ref); e2.append(0.5 * (a - b) @ (a - b) / hh**2 - ref)
    return np.sqrt(np.mean(np.square(e1))), np.sqrt(np.mean(np.square(e2)))
n5, n7 = noise(1e-5), noise(1e-7)
sl = [np.log10(n5[i] / n7[i]) / 2 for i in (0, 1)]
assert abs(sl[0] + 2) < 0.3 and abs(sl[1] + 1) < 0.3 and n7[1] < 1e-4 * n7[0]
print(f"rms rounding of D, 1-S form: {n5[0]:.1e} (h~1e-5), {n7[0]:.1e} (h~1e-7), slope {sl[0]:.2f}")
print(f"rms rounding of D, norm form: {n5[1]:.1e}, {n7[1]:.1e}, slope {sl[1]:.2f}")
# complex model with random phases
K = np.array([[0, .3, -.2, .1], [-.3, 0, .2, 0], [.2, -.2, 0, .3], [-.1, 0, -.3, 0]])
Hc = lambda x: H0 + 1j * K * (1 + x) + x * H1
E, Q = np.linalg.eigh(Hc(0.25))
gc = sum(abs(Q[:, n].conj() @ (H1 + 1j * K) @ Q[:, 0])**2 / (E[n] - E[0])**2 for n in (1, 2, 3))
rng = np.random.default_rng(1)
def Dc(hh):
    a, b = [np.linalg.eigh(Hc(0.25 + s * hh / 2))[1][:, 0] * np.exp(2j * np.pi * rng.random()) for s in (-1, 1)]
    return (1 - abs(a.conj() @ b)) / hh**2
ec = [Dc(hh) - gc / 2 for hh in (0.02, 0.01)]
assert abs(ec[1]) < 1e-3 * gc and abs(ec[0] / ec[1] - 4) < 0.05
print(f"complex model: g/2={gc/2:.8f}, errors h=0.02,0.01: {ec[0]:.3e}, {ec[1]:.3e}")
# avoided crossing
sa, V = 0.1, 0.001
u = sa / (2 * V)
for hh in (0.002, 0.1):
    a, b = [np.linalg.eigh(np.array([[-sa * x, V], [V, sa * x]]))[1][:, 0] for x in (-hh / 2, hh / 2)]
    assert close(abs(a @ b), (1 + (u * hh)**2)**-0.5, 1e-12)
    print(f"crossing a=0.1, V=0.001, h={hh}: |S|={abs(a@b):.6f}, D={(1-abs(a@b))/hh**2:.2f}, g/2={u*u/2:.2f} bohr^-2")

# ---- LiH, RHF/cc-pVDZ
bas = {a: gto.basis.load('cc-pvdz', a) for a in ('Li', 'H')}
R0 = np.array([[0., 0., 0.], [0., 0., 3.]]); no = 2
build = lambda R: gto.M(atom=[['Li', tuple(R[0])], ['H', tuple(R[1])]], basis=bas, unit='Bohr', verbose=0)
G = lambda eri, D: np.einsum('pqrs,rs->pq', eri, D) - 0.5 * np.einsum('prqs,rs->pq', eri, D)
def hessian(eri, C, e):
    Co, Cv = C[:, :no], C[:, no:]
    X = np.tensordot(eri, Co, (3, 0))
    vo = np.einsum('pqrj,pa,qi,rb->aibj', X, Cv, Co, Cv, optimize=True)
    vv = np.einsum('pqrj,pa,qb,ri->abij', X, Cv, Cv, Co, optimize=True)
    n = Cv.shape[1] * no
    A = (4 * vo - vv.transpose(0, 2, 1, 3) - vo.transpose(0, 3, 2, 1)).reshape(n, n)
    return A + np.diag((e[no:, None] - e[None, :no]).ravel())
def solve(R, C):
    mol = build(R); n = mol.nao
    S, hc = mol.intor('int1e_ovlp'), mol.intor('int1e_kin') + mol.intor('int1e_nuc')
    eri = ao2mo.restore(1, mol.intor('int2e', aosym='s8'), n)
    w, U = np.linalg.eigh(C.T @ S @ C); C = C @ (U * w**-0.5) @ U.T
    for it in range(9):
        D = 2 * C[:, :no] @ C[:, :no].T; F = hc + G(eri, D)
        eo, Uo = np.linalg.eigh(C[:, :no].T @ F @ C[:, :no]); ev, Uv = np.linalg.eigh(C[:, no:].T @ F @ C[:, no:])
        C = np.hstack([C[:, :no] @ Uo, C[:, no:] @ Uv]); e = np.r_[eo, ev]
        gr = C[:, no:].T @ F @ C[:, :no]
        if abs(gr).max() < 2e-13 or it == 8: break
        X = np.zeros((n, n)); X[no:, :no] = np.linalg.solve(hessian(eri, C, e), -gr.ravel()).reshape(gr.shape)
        C = C @ expm(X - X.T)
    assert abs(gr).max() < 1e-11
    return dict(mol=mol, C=C, e=e, S=S, eri=eri, D=D, E=0.5 * np.sum(D * (hc + F)) + mol.energy_nuc())
def cphf_g(s):
    mol, C, e, n = s['mol'], s['C'], s['e'], s['mol'].nao
    Co, Cv = C[:, :no], C[:, no:]
    A = hessian(s['eri'], C, e)
    ip, ipp = mol.intor('int1e_ipovlp'), mol.intor('int1e_ipovlpip', comp=9).reshape(3, 3, n, n)
    h1, e1 = -(mol.intor('int1e_ipkin') + mol.intor('int1e_ipnuc')), mol.intor('int2e_ip1')
    out = np.zeros((2, 3))
    for ia in range(2):
        p0, p1 = mol.aoslice_by_atom()[ia][2:]
        m = np.zeros(n); m[p0:p1] = 1
        with mol.with_rinv_at_nucleus(ia):
            vr = -mol.atom_charge(ia) * mol.intor('int1e_iprinv')
        for a in range(3):
            B = -ip[a] * m[:, None]; W = ipp[a, a] * np.outer(m, m); S1 = B + B.T
            v = vr[a] + h1[a] * m[:, None]
            T = -e1[a] * m[:, None, None, None]; T = T + T.transpose(1, 0, 2, 3); T = T + T.transpose(2, 3, 0, 1)
            F1 = v + v.T + G(T, s['D']) + G(s['eri'], -2 * Co @ (Co.T @ S1 @ Co) @ Co.T)
            rhs = -Cv.T @ F1 @ Co + (Cv.T @ S1 @ Co) * e[:no]
            U = np.linalg.solve(A, rhs.ravel()).reshape(rhs.shape)
            out[ia, a] = 2 * (np.trace(Co.T @ W @ Co) - np.sum((Co.T @ B @ Co)**2)
                              + 2 * np.trace(Co.T @ B @ Cv @ U) + np.sum(U * U))
    return out
def spin_det(a, b, rot=np.eye(no)):
    Ca, Cb = a['C'][:, :no], b['C'][:, :no] @ rot
    s = gto.intor_cross('int1e_ovlp', a['mol'], b['mol'])
    return np.linalg.det(Ca.T @ s @ Cb) / np.sqrt(np.linalg.det(Ca.T @ a['S'] @ Ca) * np.linalg.det(Cb.T @ b['S'] @ Cb))
mf = scf.RHF(build(R0)); mf.chkfile = None; mf.conv_tol = 1e-10; mf.kernel()
ref = solve(R0, mf.mo_coeff)
assert abs(ref['E'] - mf.e_tot) < 1e-8
def moved(ia, a, dx):
    R = R0.copy(); R[ia, a] += dx
    return solve(R, ref['C']), R[ia, a]
def Dcen(ia, a, hh):
    (p, xp_), (q, xq) = moved(ia, a, hh / 2), moved(ia, a, -hh / 2)
    return (1 - spin_det(q, p)**2) / (xp_ - xq)**2
gA = cphf_g(ref); mass = np.array([MLi, Mp])[:, None]
D1 = np.array([[Dcen(i, a, 0.01) for a in range(3)] for i in range(2)])
D2 = np.array([[Dcen(i, a, 0.005) for a in range(3)] for i in range(2)])
Rich = (4 * D2 - D1) / 3; ratio = (D1 - gA / 2) / (D2 - gA / 2)
assert abs(ratio - 4).max() < 0.1 and (abs(Rich - gA / 2) < 0.05 * abs(D2 - gA / 2)).all()
assert abs(Rich / (gA / 2) - 1).max() < 3e-6 and abs(gA[:, 0] - gA[:, 1]).max() < 1e-9
print(f"LiH RHF/cc-pVDZ, R=3.0 bohr (z axis), {ref['mol'].nao} functions: E = {ref['E']:.8f} Eh")
print("coord: g/2 CPHF, D(0.01), D(0.005), Richardson [bohr^-2]; error ratio; g/2M [cm^-1]")
for i in range(2):
    for a in (0, 2):
        print(f"{('Li','H')[i]} {'xyz'[a]}: {gA[i,a]/2:.8f} {D1[i,a]:.8f} {D2[i,a]:.8f} {Rich[i,a]:.8f};"
              f" {ratio[i,a]:.3f}; {gA[i,a]/2/mass[i,0]*CM:.4f}")
for name, X in (("CPHF", gA / 2), ("h=0.01", D1), ("h=0.005", D2), ("Richardson", Rich)):
    print(f"DBOC {name}: {np.sum(X/mass):.9e} Eh = {np.sum(X/mass)*CM:.5f} cm^-1")
hh = 0.005
p, q = moved(1, 2, hh)[0], moved(1, 2, -hh)[0]
gpr = (cphf_g(p)[1, 2] - cphf_g(q)[1, 2]) / (2 * hh)
Dp, Dm = [(1 - spin_det(ref, s)**2) / hh**2 for s in (p, q)]
assert close((Dp - Dm) / (2 * hh), gpr / 4, 1e-2)
print(f"H z one-sided h=+-0.005: D+={Dp:.8f}, D-={Dm:.8f} bohr^-2")
print(f"odd part/h = {(Dp-Dm)/(2*hh):.6e}, CPHF g'/4 = {gpr/4:.6e} bohr^-3")
refl = np.array([[np.cos(.7), np.sin(.7)], [np.sin(.7), -np.cos(.7)]])
plain, flip = spin_det(ref, p), spin_det(ref, p, refl)
assert plain * flip < 0 and abs(abs(plain * flip) - plain**2) < 1e-13 and abs(flip**2 - plain**2) < 1e-13
wrong = (1 - plain * flip) / hh**2
assert close(wrong, 2 / hh**2, 1e-4)
print(f"alpha orbitals reflected: S={plain*flip:.10f}, D={wrong:.1f} bohr^-2, D/M={wrong/Mp*CM:.3e} cm^-1")
for hh in (1e-1, 1e-2, 1e-3, 1e-4, 1e-5, 1e-6):
    print(f"Li z scan h={hh:.0e} bohr: D - g/2 = {Dcen(0,2,hh)-gA[0,2]/2:+.3e} bohr^-2")
cLi = (gA[0, 2] / 2 - D2[0, 2]) / 0.005**2
hs = 3e-6 * (1 + 0.1 * np.arange(6))
er = np.array([Dcen(0, 2, x) - gA[0, 2] / 2 for x in hs])
eta = np.sqrt(np.mean((er * hs**2)**2)); hb = (eta / cLi)**0.25
eb, e10 = Dcen(0, 2, hb) - gA[0, 2] / 2, Dcen(0, 2, 10 * hb) - gA[0, 2] / 2
assert 1e-17 < eta < 1e-13 and abs(eb) < 20 * np.sqrt(cLi * eta)
assert close(-e10, cLi * (10 * hb)**2, 0.1) and np.sqrt(np.mean(er**2)) > 10 * abs(eb)
print(f"Li z: c = {cLi:.4f} bohr^-4, eta = {eta:.1e}, machine eps = {np.finfo(float).eps:.2e}")
print(f"h* = {hb:.1e} bohr, 2 sqrt(c eta) = {2*np.sqrt(cLi*eta):.1e}, error at h* = {eb:+.1e} bohr^-2")
print(f"error at 10h* = {e10:+.2e}, rms error at h~3e-6 = {np.sqrt(np.mean(er**2)):.1e} bohr^-2")
print("finished without a failed check")
```

Output:

```
M(p) = 1836.1527 m_e, M(7Li nucleus) = 12786.393 m_e, 1 hartree = 219474.631 cm^-1
H: g = 0.33333333 bohr^-2, k = 1.00000000 bohr^-4, S(0.7) = 0.9253039494
H: series of 1-S, h^2,h^4,h^5 coefficients: 1/6, -1/24, 1/45
H: Richardson remainder/h^3 at h=1e-3: -3.701968e-03 bohr^-5
H: DBOC = 2.723085e-04 Eh = 59.765 cm^-1; reduced-mass shift 2.721603e-04 Eh
model x0=0.25: g=0.41530521 g'=0.30392024 g''=-3.53526627 k=0.66290362
model one-sided g'/4: measured 0.07597684, formula 0.07598006
model centred c: measured 0.10127236, formula 0.10127236
model three-point c3: measured 0.32222651, formula 0.32222651
model (1-S^2)/2 form: measured 0.12283217, formula 0.12283217
model -ln S form: measured 0.07971256, formula 0.07971256
state error delta=1e-4, h=1e-3: dD=-5.375654e-02, linear -6.690730e-02, quadratic 1.315075e-02
same delta, smooth in x: dD=3.964e-06
rms rounding of D, 1-S form: 1.2e-06 (h~1e-5), 9.7e-03 (h~1e-7), slope -1.96
rms rounding of D, norm form: 1.1e-11, 1.1e-09, slope -0.99
complex model: g/2=0.17609496, errors h=0.02,0.01: -1.221e-05, -3.053e-06
crossing a=0.1, V=0.001, h=0.002: |S|=0.995037, D=1240.70, g/2=1250.00 bohr^-2
crossing a=0.1, V=0.001, h=0.1: |S|=0.196116, D=80.39, g/2=1250.00 bohr^-2
LiH RHF/cc-pVDZ, R=3.0 bohr (z axis), 19 functions: E = -7.98356453 Eh
coord: g/2 CPHF, D(0.01), D(0.005), Richardson [bohr^-2]; error ratio; g/2M [cm^-1]
Li x: 2.46347981 2.46283006 2.46331713 2.46347949; 3.994; 42.2849
Li z: 2.44783131 2.44718226 2.44766881 2.44783100; 3.994; 42.0163
H x: 0.17173083 0.17172684 0.17172983 0.17173083; 4.000; 20.5269
H z: 0.17029857 0.17029443 0.17029754 0.17029857; 4.000; 20.3557
DBOC CPHF: 8.565712475e-04 Eh = 187.99566 cm^-1
DBOC h=0.01: 8.564122506e-04 Eh = 187.96076 cm^-1
DBOC h=0.005: 8.565314427e-04 Eh = 187.98692 cm^-1
DBOC Richardson: 8.565711733e-04 Eh = 187.99564 cm^-1
H z one-sided h=+-0.005: D+=0.17029031, D-=0.17030467 bohr^-2
odd part/h = -1.436415e-03, CPHF g'/4 = -1.436548e-03 bohr^-3
alpha orbitals reflected: S=-0.9999957427, D=79999.8 bohr^-2, D/M=9.562e+06 cm^-1
Li z scan h=1e-01 bohr: D - g/2 = -5.853e-02 bohr^-2
Li z scan h=1e-02 bohr: D - g/2 = -6.490e-04 bohr^-2
Li z scan h=1e-03 bohr: D - g/2 = -6.503e-06 bohr^-2
Li z scan h=1e-04 bohr: D - g/2 = -7.365e-08 bohr^-2
Li z scan h=1e-05 bohr: D - g/2 = -4.844e-07 bohr^-2
Li z scan h=1e-06 bohr: D - g/2 = -6.777e-04 bohr^-2
Li z: c = 6.5000 bohr^-4, eta = 5.8e-16, machine eps = 2.22e-16
h* = 9.7e-05 bohr, 2 sqrt(c eta) = 1.2e-07, error at h* = -4.3e-08 bohr^-2
error at 10h* = -6.16e-06, rms error at h~3e-6 = 3.6e-05 bohr^-2
finished without a failed check
```
